# Lang-Kobayashi delay equations: fourth-order integration and the onset of undamped relaxation oscillations

Two integrations of a diode laser with delayed feedback use the same fourth-order Runge-Kutta formula and differ in one detail: how they read the delayed field halfway through a step. With 10 steps per delay, linear interpolation gives a largest relative field error of $1.2\times10^{-4}$ and cubic interpolation a worse one, $4.1\times10^{-4}$. With 80 steps per delay the errors are $6.1\times10^{-6}$ and $9.3\times10^{-8}$. An eightfold finer step has gained a factor of 20 in one case and 4400 in the other. The reason decides how the integrator must be built.

## The equations being integrated

Let $E(t)$ be the field envelope in the frame of the free-running laser, whose angular frequency is $\omega_0$; the optical field is $E e^{i\omega_0t}$ and $|E|^2$ is the photon number. With $N$ the carrier number,

$$\dot E=\tfrac12(1+i\alpha)(G-\gamma_p)E+\kappa e^{-i\theta_0}E(t-\tau),$$
$$\dot N=J-\gamma_eN-G|E|^2,\qquad G=\frac{g(N-N_{tr})}{1+\varepsilon|E|^2}.$$

Here $\gamma_p$ and $\gamma_e$ are the photon and carrier loss rates, $J$ is the pump in electrons per unit time, $\varepsilon$ is the gain compression and $\alpha$ ties index to gain. The phase $\theta_0=\omega_0\tau$ arises because the delayed optical field carries $e^{i\omega_0(t-\tau)}$. In a dispersive waveguide $\tau$ is the group delay of the envelope, while the carrier's phase is set by the phase index and replaces $\omega_0\tau$; $\theta_0$ is therefore treated as a free parameter. The model has one longitudinal mode, one trip to the reflector and no noise.

The rate $\kappa$ follows from the mirror. A facet of power reflectance $R=r^2$, with a fraction $\rho^2$ of the power returned from outside, acts as

$$r_{\rm eff}=\frac{r+\rho e^{-i\omega\tau}}{1+r\rho e^{-i\omega\tau}}\approx r\left[1+\frac{1-R}{r}\rho e^{-i\omega\tau}\right]$$

to first order in $\rho$. The bracket multiplies the field once per laser round trip $\tau_{in}$, so $\kappa=(1-R)\rho/(r\tau_{in})$.

The example is a 1550 nm InGaAsP laser, 300 µm long, biased at 25 mA, with a reflector behind 15 mm of silicon wire waveguide. Its parameters are rough typical values. The delay is $\tau=0.4203$ ns, $\alpha=4$, and $\theta_0=4.0$ rad unless another value is given.

## What linear interpolation does to the feedback

Take $h=\tau/m$ with integer $m$. A Runge-Kutta step from $t_n$ needs the delayed field at $t_n-\tau$, $t_n+h/2-\tau$ and $t_n+h-\tau$. The first and last are stored nodes. The middle one, used by two of the four stages, is not.

Write $E_m$ for the field at the midpoint of a past interval with end values $E_0,E_1$. Taylor expansion about the midpoint gives

$$\frac{E_0+E_1}{2}=E_m+\frac{h^2}{8}E_m''+\frac{h^4}{384}E_m''''+\dots$$

Linear interpolation therefore feeds an $O(h^2)$ error into $\dot E$ at every step, and over a fixed time it accumulates to $O(h^2)$, whatever the order of the formula around it.

An exact solution shows the damage. An external-cavity mode is $E=\sqrt S\,e^{i\Delta t}$ with constant $N$. Inserting it and dividing by $E$,

$$i\Delta=\tfrac12(1+i\alpha)(G-\gamma_p)+\kappa e^{-i\theta},\qquad\theta=\theta_0+\Delta\tau.$$

The real part gives $G=\gamma_p-2\kappa\cos\theta$. Using this in the imaginary part,

$$\Delta=-\kappa(\alpha\cos\theta+\sin\theta).$$

For the photon number, the definition of $G$ gives $N=N_{tr}+G(1+\varepsilon S)/g$, and $\dot N=0$ becomes linear in $S$:

$$J-\gamma_e\left(N_{tr}+\frac Gg\right)=GS\left(1+\frac{\gamma_e\varepsilon}{g}\right).$$

On this mode $E''=-\Delta^2E$, so the interpolated midpoint is too small by the fraction $\Delta^2h^2/8$. The midpoint stages carry weight $4/6$, so to leading order the scheme integrates a laser with feedback $\kappa(1-\Delta^2h^2/12)$. Differentiating the equation for $\Delta$, with $\theta$ depending on $\Delta$,

$$d\Delta\,[1+\kappa\tau(\cos\theta-\alpha\sin\theta)]=\Delta\,\frac{d\kappa}{\kappa}
\;\Rightarrow\;
\delta\Delta=-\frac{\Delta^3h^2/12}{1+\kappa\tau(\cos\theta-\alpha\sin\theta)}.$$

The computed mode runs at the wrong frequency and its phase error grows with time. For $\kappa=0.5$ ns$^{-1}$, $\Delta=1.031$ rad/ns and $\theta=4.433$ rad, so the denominator is 1.75. With $m=80$, $h=0.00525$ ns and $|\delta\Delta|=1.44\times10^{-6}$ rad/ns. Over the run of ten delays, 4.20 ns, this makes $6.1\times10^{-6}$ rad, the size of the error found.

## A midpoint that costs nothing

The integrator already knows $\dot E$ at every node, since that is the first stage of each step. From the same expansion,

$$E_0'-E_1'=-hE_m''-\frac{h^3}{24}E_m''''-\dots$$

Adding $h/8$ times this difference removes the offending term:

$$\frac{E_0+E_1}{2}+\frac h8(E_0'-E_1')=E_m-\frac{h^4}{384}E_m''''+\dots,$$

because $\frac1{384}-\frac1{192}=-\frac1{384}$. This is the cubic Hermite interpolant at its midpoint. Its error enters $\dot E$ at $O(h^4)$, which is the order at which the Runge-Kutta formula itself accumulates error.

The expansion needs a smooth field inside each interval. A delay equation started from an arbitrary history has a jump in some derivative at $t=0$, and the delay passes it on to $t=\tau,2\tau,\dots$, one derivative higher each time. With $h=\tau/m$ these points are nodes, so no interval contains one. To perturb a mode I change $N$ alone at $t=0$: a jump in $E$ would give the node at $t=0$ two values, whereas $N$ is never read with a delay. The derivative of $E$ does jump there, so the interval before $t=0$ uses the known history and the one after it uses the derivative computed after the kick.

The scheme is then:

1. Fill nodes and midpoints on $[-\tau,0]$ from the chosen mode.
2. Take a Runge-Kutta step with the stored delayed node, midpoint (twice) and next node.
3. Evaluate $\dot E$ at the new point; it completes the new midpoint and serves as the next first stage.

On the exact mode the largest relative errors over ten delays are:

| $m$ | Hermite | linear |
|---|---|---|
| 10 | $4.08\times10^{-4}$ | $1.20\times10^{-4}$ |
| 20 | $2.50\times10^{-5}$ | $7.39\times10^{-5}$ |
| 40 | $1.52\times10^{-6}$ | $2.32\times10^{-5}$ |
| 80 | $9.30\times10^{-8}$ | $6.09\times10^{-6}$ |

The last halving gives orders 4.03 and 1.93. The table also suggests why linear interpolation looks better at $m=10$. Suppose its $h^2$ error has the opposite sign to the $h^4$ error of the rest of the scheme. The pure $h^2$ part is then the sum of the two columns: $9.89\times10^{-5}$, $2.47\times10^{-5}$ and $6.18\times10^{-6}$ for $m=20,40,80$. These fall by 4.00 each time, as an $h^2$ error should. Extrapolated to $m=10$ the sum is $4.0\times10^{-4}$, nearly equal to the Hermite error, so the two parts largely cancel. At the end of the run they leave about $2\times10^{-5}$, the order of magnitude this estimate implies. The largest error, $1.2\times10^{-4}$, comes early, about 0.3 delays after the start. It is the first swing of a relaxation oscillation, of half period 0.33 delays, that the truncation error sets off at the start; the Hermite run shows the same swing, and it dies away later. The advantage is gone at $m=20$ and does not return at the finer steps tested.

A mode has constant carriers and so exercises the scheme gently. With $N$ raised by 0.2% and the field compared after five delays for $m=40,80,160$, the observed order is 4.43. It is not below four; the excess may come from higher powers of $h$ that still matter at these steps, which I have not separated.

## Why not simply watch for pulsation?

The obvious way to find the critical feedback is to raise $\kappa$ until a long run keeps oscillating. It fails close to the answer, because the growth rate passes through zero there and the waiting time diverges. The linearized equations show how slowly things happen, and replace the waiting.

Write $E=\sqrt S\,e^{i\Delta t}e^{x+i\varphi}$ and $N\to N+n$, with $x,\varphi,n$ small and proportional to $e^{\lambda t}$. Put $c=\cos\theta$, $s=\sin\theta$, $z=1-e^{-\lambda\tau}$. The delayed perturbation minus the present one is $-z(x+i\varphi)$, so the feedback term changes by

$$-\kappa z(c-is)(x+i\varphi)=-\kappa z[(cx+s\varphi)+i(c\varphi-sx)].$$

The photon number changes by $2Sx$. With $G_N=g/(1+\varepsilon S)$ and $\Gamma_S=G\varepsilon S/(1+\varepsilon S)$, the gain changes by $G_Nn-2\Gamma_Sx$. With $\Gamma_N=\gamma_e+G_NS$,

$$\lambda x=\tfrac12G_Nn-\Gamma_Sx-\kappa z(cx+s\varphi),$$
$$\lambda\varphi=\tfrac\alpha2G_Nn-\alpha\Gamma_Sx-\kappa z(c\varphi-sx),$$
$$\lambda n=-\Gamma_Nn-2S(G-\Gamma_S)x.$$

The last equation gives $\frac12G_Nn=-qx$, where $q=\Omega^2/(\lambda+\Gamma_N)$ and $\Omega^2=G_NS(G-\Gamma_S)$. The other two become

$$(\lambda+\Gamma_S+\kappa cz+q)x+\kappa sz\,\varphi=0,$$
$$(\alpha\Gamma_S+\alpha q-\kappa sz)x+(\lambda+\kappa cz)\varphi=0.$$

Setting the determinant to zero and multiplying by $\lambda+\Gamma_N$,

$$D=\Omega^2[\lambda+\kappa z(c-\alpha s)]+(\lambda+\Gamma_N)\big[(\lambda+\Gamma_S+\kappa cz)(\lambda+\kappa cz)+\kappa^2s^2z^2-\alpha\Gamma_S\kappa sz\big]=0.$$

The root $\lambda=0$ is harmless: it shifts the optical phase, which the equations do not fix. Near it $z\approx\lambda\tau$ and

$$D\approx\lambda(\Omega^2+\Gamma_N\Gamma_S)[1+\kappa\tau(c-\alpha s)].$$

If the bracket is negative, $D<0$ for small positive $\lambda$, while $D\to+\infty$ for large $\lambda$. A positive real root lies between, and the mode is a saddle. The search must follow a mode with a positive bracket.

## The threshold at leading order

Let $\Gamma=\Gamma_N+\Gamma_S$, and let damping and feedback rates be small beside $\Omega$. Keeping first-order terms,

$$D\approx\lambda(\Omega^2+\lambda^2)+\Gamma\lambda^2+\kappa z[\Omega^2(c-\alpha s)+2c\lambda^2].$$

With $\lambda=i\Omega+\delta$, the first term is $i\Omega\cdot2i\Omega\delta=-2\Omega^2\delta$, and elsewhere $\lambda^2=-\Omega^2$. Hence

$$\delta=-\frac\Gamma2-\frac{\kappa z}{2}(c+\alpha s),\qquad c+\alpha s=\sqrt{1+\alpha^2}\cos(\theta-\arctan\alpha).$$

At threshold $\lambda=i\omega$ with $\omega\approx\Omega$, so ${\rm Re}\,z=1-\cos\omega\tau=2\sin^2(\omega\tau/2)$. Setting ${\rm Re}\,\delta=0$,

$$\kappa_c\approx\frac{-\Gamma}{2\sqrt{1+\alpha^2}\,\cos(\theta-\arctan\alpha)\,\sin^2(\Omega\tau/2)}.$$

The cosine must be negative; otherwise, at this order, feedback adds damping. If $\Omega\tau$ is a multiple of $2\pi$, the returning light repeats the present oscillation and the formula diverges. It fails before that point: feedback also moves the oscillation frequency $\omega$ away from $\Omega$, and near a zero of the sine even a small shift changes $\sin^2(\omega\tau/2)$ greatly.

For the example, $S=1.617\times10^5$ and $\varepsilon S=0.0081$. Then $\Gamma_S=3.77$, $\Gamma_N=0.50+1.08=1.58$ and $\Gamma=5.35$ ns$^{-1}$. Also $\Omega^2=1.083\times466=505$ ns$^{-2}$, so $\Omega=22.5$ rad/ns, or 3.58 GHz. The product $\Omega\tau=9.44$ is close to $3\pi$: the delayed light returns half an oscillation out of step, and $\sin^2(\Omega\tau/2)=0.9999$. At the mode phase found below, 4.500 rad, the cosine is $-0.9995$, and

$$\kappa_c\approx\frac{5.351}{2\times4.123\times0.9995}=0.649\ \text{ns}^{-1}.$$

The full equation gives 0.654 ns$^{-1}$. Such closeness needs a reason, since $\alpha\Gamma_S=15$ ns$^{-1}$ is not small beside $\Omega$. The dropped term $-\lambda\alpha\Gamma_S\kappa sz$ is almost purely imaginary here, because $z\approx2$ is nearly real. It moves mainly the frequency, and near $\Omega\tau=3\pi$ the factor $\sin^2(\omega\tau/2)$ is at its maximum, so a small frequency shift hardly changes the threshold. At other delays the formula can be much less accurate. In the leading-order expression the feedback shifts the frequency by $-\frac\kappa2(c+\alpha s)\sin\omega\tau$, and the dropped term adds a shift of its own. Away from odd multiples of $\pi$ the error is large and, in the cases computed, on the unsafe side: with the cosine at $-1$ the formula exceeds the true threshold by 32% at $\Omega\tau=2.5\pi$, by 75% at $3.5\pi$, and by factors of 2.3 and 3.6 at $2.3\pi$ and $3.7\pi$.

The same expression near threshold gives the waiting time. With $e^{-i\omega\tau}\approx-1$ and growth rate $\sigma$, $z\approx1+e^{-\sigma\tau}$. Differentiating $\sigma=-\Gamma/2+\kappa B(1+e^{-\sigma\tau})/2$ at $\sigma=0$, with $B=4.12$,

$$\frac{d\sigma}{d\kappa}=\frac{B}{1+\kappa B\tau/2}\approx\frac{4.12}{1.57}=2.6.$$

One percent above threshold this estimate gives $\sigma\approx0.017$ ns$^{-1}$, and the root of the full equation is 0.0165 ns$^{-1}$: a disturbance needs about 61 ns, or 145 delays, to grow by a factor $e$.

## Locating the crossing

The first method solves ${\rm Re}\,D(i\omega)=0$ and ${\rm Im}\,D(i\omega)=0$ for $\kappa$ and $\omega$, recomputing the mode at each trial $\kappa$. It gives $\kappa_c=0.65429$ ns$^{-1}$ and 3.629 GHz.

The second uses trajectories but measures growth instead of waiting for it. A decaying or growing oscillation about a constant, sampled at interval $T$, obeys $x_{k+1}=ax_k+bx_{k-1}+d$. The factors $e^{(\sigma\pm i\omega)T}$ are the roots of $\mu^2-a\mu-b=0$, whose product is $-b$, so $\sigma=\ln(-b)/(2T)$. I raise $N$ by $2\times10^{-5}$ of its value, integrate 10 ns with $m=80$, discard the first 4 ns, fit $a,b,d$, and let a bracketing root finder drive $\sigma$ to zero. The result is 0.65425 ns$^{-1}$, within 0.01% of the first.

Neither method shows that this pair of roots is the first to cross. For that, the history on $[-\tau,0]$ is represented by its values at 33 Chebyshev nodes. Differentiating the interpolating polynomial moves the history along, and the linearized laser equations supply the rate of change at the newest node, so the roots are approximated by matrix eigenvalues. The linearization is taken numerically from the integrated equations, independently of the algebra for $D$. At $\theta_0=3,4,5$ rad, all roots other than the phase root have negative real part at 25, 50, 75 and 97% of the computed threshold, and at 103% the rightmost root has a positive real part.

Runs of 400 ns show what follows. At $0.95\kappa_c$ the oscillation dies out. At $1.025\kappa_c$ and $1.05\kappa_c$ the power settles into steady pulsation, with peak-to-peak swings of 22% and 31% of the mode's power. Their ratio, 1.40, is close to $\sqrt2$, as expected if the swing grows as the square root of the excess feedback. Two points started near the mode do not exclude another attractor.

## The number a designer can use

The critical feedback corresponds to $\rho=0.654\times0.007405\times0.566/0.68=0.0040$, a returned power of $-47.9$ dB counting every loss on the way out and back. It depends on the phase: 0.722 ns$^{-1}$ at $\theta_0=3$ rad and 0.755 at 5 rad. Silicon's index rises by roughly $1.8\times10^{-4}$ per kelvin, so warming the wire by 0.29 K turns the phase through a full cycle. A phase chosen in design will not hold without control, and the useful figure for undamped ringing at this bias and delay is the minimum over mode phase, 0.6535 ns$^{-1}$ or $-47.9$ dB. At 30, 60, 90 and 98% of it, the non-saddle modes at 30 evenly spaced phases showed no growing root, leaving aside those very near the saddle boundary. That boundary sets a second, slightly lower limit. The bracket $1+\kappa\tau(c-\alpha s)=1+\kappa\tau\sqrt{1+\alpha^2}\cos(\theta+\arctan\alpha)$ can vanish once $\kappa\tau\sqrt{1+\alpha^2}>1$, that is above 0.577 ns$^{-1}$ or $-49.0$ dB. Three modes then coexist for $\theta_0$ near 1.8 rad, and a drifting phase makes the optical frequency jump, by about 0.3 GHz at $\kappa=0.60$ ns$^{-1}$ and 0.56 GHz at 0.6535. The figure must be recomputed for any other current. At 15 mA the photon number is only 18% of its value at 25 mA, the damping is much weaker, and the leading formula at the worst phase gives about 0.2 ns$^{-1}$; the full equation, over mode phases within 0.4 rad of that one, goes down to 0.185.

How far would a real laser depart from this? Gain compression matters most among the damping terms: without it, at the same current and mirror phase, the threshold falls to 0.199 ns$^{-1}$. The factor $\alpha$ is also uncertain. By the leading formula at the worst phase, with all else fixed, $\alpha=3$ gives 0.85 ns$^{-1}$ and $\alpha=6$ gives 0.44. Real recombination steepens with carrier density; adding one or two times $\gamma_e$ to the carrier damping raises the threshold by 9% or 19%. A laser 10 K warmer at the same current, modelled as a loss of 2.3 mA of useful bias, changes it by 2% at the same mirror phase; the accompanying shift of the laser's wavelength also turns that phase, which can matter more. An index that follows the carriers alone changes it by 1%, and repeated reflections alter the feedback term by at most 0.5%. A laser with plain cleaved facets may also run in several longitudinal modes, which this model cannot describe.

Noise blurs the threshold itself. Spontaneous emission at rate $R_{sp}$ drives the photon number with strength $2R_{sp}S$. A weakly damped oscillation shares this equally between photons and carriers and loses it at rate $\Gamma$, so the photon variance is about $R_{sp}S/\Gamma$. For the free-running laser this means 3.5% rms power noise. The pulsation at $1.025\kappa_c$ has an rms of about 8% if nearly sinusoidal. As feedback removes the damping, noise-driven ringing grows before $\kappa_c$ is reached, so a measured power spectrum would show a narrowing peak near 3.6 GHz and no sharp onset. The numerical output below lists the remaining inputs and intermediate values.

## Values computed for the example and the checks

```
laser length 300 um, width 2.0 um, layer 0.15 um
facet reflectance 0.32, group index 3.7
internal loss 20 1/cm, mirror loss 38.0 1/cm
confinement 0.3, differential gain 2.5e-16 cm2
transparency 1.0e+18 cm-3, compression 1.5e-17 cm3
carrier lifetime 2.0 ns, alpha 4.0
wavelength 1550 nm, bias 25.0 mA
silicon wire 15.0 mm, group index 4.2
delay tau 0.4203 ns, mirror phase 4.0 rad
laser round trip 7.405 ps
photon loss rate 469.8 1/ns, lifetime 2.129 ps
gain slope g 6.7521e-06 1/ns, eps 5.00e-08 per photon
transparency carriers 9.000e+07, steady carriers 1.6014e+08
threshold current 12.78 mA
photon number 1.6171e+05, power per facet 3.19 mW
damping: carriers 1.583, compression 3.768 1/ns
total damping Gamma 5.351 1/ns
relaxation Omega 22.467 rad/ns, frequency 3.576 GHz
sin^2(Omega tau/2) 0.9999
test mode: kappa 0.5 1/ns, shift 1.0313 rad/ns
m=10: relative error Hermite 4.08e-04, linear 1.20e-04
m=20: relative error Hermite 2.50e-05, linear 7.39e-05
m=40: relative error Hermite 1.52e-06, linear 2.32e-05
m=80: relative error Hermite 9.30e-08, linear 6.09e-06
observed order: Hermite 4.03, linear 1.93
observed order on kicked transient 4.43
critical kappa, characteristic equation 0.65429 1/ns
critical kappa, RK4 trajectories 0.65425 1/ns
critical kappa, leading formula 0.6493 1/ns
critical returned power -47.89 dB
frequency at threshold 3.629 GHz
mode phase at threshold 4.5003 rad, modes present 1
mirror phase 3.0 rad: critical kappa 0.7224 1/ns
mirror phase 4.0 rad: critical kappa 0.6543 1/ns
mirror phase 5.0 rad: critical kappa 0.7554 1/ns
minimum over phase: kappa 0.6535 1/ns, -47.90 dB
mode phase at that minimum 4.452 rad
kappa/critical 0.95: late peak-to-peak/mode power 1.70e-13
kappa/critical 1.025: late peak-to-peak/mode power 2.24e-01
kappa/critical 1.05: late peak-to-peak/mode power 3.14e-01
pulsation frequency at ratio 1.025: 3.628 GHz
critical kappa without gain compression 0.1989 1/ns
carrier damping +1/lifetime: kappa 0.7157 1/ns
carrier damping +2/lifetime: kappa 0.7773 1/ns
index follows carriers only: kappa 0.6474 1/ns
laser 10 K warmer (T0 60 K): threshold +2.32 mA
  critical kappa 0.6424 1/ns at 3.387 GHz
silicon dn/dT 1.8e-04 1/K: phase turns once per 0.287 K
repeated reflections: 0.47 % of feedback term
free-running rms power noise 3.53 %
```
